# Time-integrated interstitial excess in a silicon-on-insulator film and a wafer: test program

```python
# Result under test: a sheet of Q interstitials per area at depth d, diffusivity D,
# has the time-integrated excess S(x) = integral of C(x,t) over all time:
#   film with absorbing faces at 0 and L:   S = (Q/D) min(x,d) (1 - max(x,d)/L)
#   half-space with absorbing face at 0:    S = (Q/D) min(x,d)
# so that film/half-space = 1 - max(x,d)/L.
# "Reduced" S means S*D/Q, which is a length.
import numpy as np
from scipy.integrate import trapezoid
from scipy.linalg import expm, solve_banded


def film_length(x, d, L):
    return np.minimum(x, d) * (1 - np.maximum(x, d) / L)


def half_length(x, d):
    return np.minimum(x, d)


# ---------- inputs of the worked example (round, rough values near 800 C) ----------
L_nm, d_nm, marker_nm = 100.0, 30.0, 60.0
dose = 1e13            # cm^-2
D_int = 1e-7           # cm^2/s, interstitial diffusivity
C_eq = 1e10            # cm^-3, equilibrium interstitial concentration
D_boron = 4e-17        # cm^2/s, equilibrium boron diffusivity
release_s, anneal_s = 100.0, 600.0
NM = 1e-7              # cm per nm

# ---------- time quadrature of image solutions, units L = D = Q = 1 ----------
d = d_nm / L_nm
images = 2.0 * np.arange(-20, 21)[:, None]


def pulse(y, t):
    return np.exp(-y**2 / (4 * t)) / np.sqrt(4 * np.pi * t)


def film_conc(x, t):
    return np.sum(pulse(x - d - images, t) - pulse(x + d - images, t), axis=0)


def half_conc(x, t):
    return pulse(x - d, t) * (-np.expm1(-x * d / t))


def time_integral(f, t_end):
    u = np.linspace(np.log(1e-14), np.log(t_end), 4001)
    t = np.exp(u)
    return trapezoid(f(t) * t, u)


depths = np.linspace(0, 1, 11)
S_film_num = np.array([time_integral(lambda t: film_conc(x, t), 5.0) for x in depths])
S_half_num = np.array([time_integral(lambda t: half_conc(x, t), 1e14) for x in depths])
err_film = np.max(np.abs(S_film_num - film_length(depths, d, 1.0)))
err_half = np.max(np.abs(S_half_num - half_length(depths, d)))
assert err_film < 1e-6 and err_half < 1e-6   # limits set by the time cut-offs
average_ratio = (1 - d) / (2 - d)
average_num = trapezoid(S_film_num, depths) / trapezoid(S_half_num, depths)
assert abs(average_num - average_ratio) < 1e-5


def back_flux(t):
    y1, y2 = 1 - d - images, 1 + d - images
    return np.sum(y1 * pulse(y1, t) - y2 * pulse(y2, t), axis=0) / (2 * t)


back_fraction = time_integral(back_flux, 5.0)
half_front_fraction = time_integral(lambda t: d / t * pulse(d, t), 1e14)
assert abs(back_fraction - d) < 1e-6
assert abs(half_front_fraction - 1) < 1e-6

# Late-time part of S still missing in the half-space after one second
x_m = marker_nm / L_nm
t_one = D_int * 1.0 / (L_nm * NM)**2
missing_num = half_length(x_m, d) - time_integral(lambda t: half_conc(x_m, t), t_one)
missing_formula = x_m * d / np.sqrt(np.pi * t_one)
assert abs(missing_num / missing_formula - 1) < 1e-3


# ---------- slow release and reversible traps, followed in time ----------
def integrated_with_traps(reflecting_back, t_end):
    n, tau, capture, escape, dt = 50, 0.5, 20.0, 5.0, 0.002
    h, m = 1 / n, n - 1
    lap = (np.diag(-2 * np.ones(m)) + np.diag(np.ones(m - 1), 1)
           + np.diag(np.ones(m - 1), -1)) / h**2
    if reflecting_back:
        lap[-1, -1] = -1 / h**2
    A = np.zeros((2 * m + 1, 2 * m + 1))
    A[:m, :m] = lap - capture * np.eye(m)
    A[:m, m:2*m] = escape * np.eye(m)
    A[m:2*m, :m] = capture * np.eye(m)
    A[m:2*m, m:2*m] = -escape * np.eye(m)
    A[-1, -1] = -1 / tau
    A[round(d * n) - 1, -1] = 1 / (tau * h)
    step = expm(A * dt)
    y = np.zeros(2 * m + 1)
    y[-1] = 1.0                       # whole dose starts in the clusters
    watch = [round(0.1 * n) - 1, round(x_m * n) - 1]
    total = 0.5 * y[watch]
    for _ in range(round(t_end / dt)):
        y = step @ y
        total = total + y[watch]
    return (total - 0.5 * y[watch]) * dt


watched = np.array([0.1, x_m])
slow_film = integrated_with_traps(False, 20.0)
slow_half = integrated_with_traps(True, 50.0)
assert np.max(np.abs(slow_film / film_length(watched, d, 1.0) - 1)) < 1e-4
assert np.max(np.abs(slow_half / half_length(watched, d) - 1)) < 1e-4


# ---------- finite-volume solver for neglected effects, lengths in nm ----------
def solve_reduced(size, x, ell_front=0.0, ell_back=0.0, sink_nm=np.inf, width=0.0):
    h = 1.0
    centre = np.arange(0.5, size, h)
    if width > 0:
        source = np.exp(-(centre - d_nm)**2 / (2 * width**2))
        source /= source.sum()
    else:
        source = np.maximum(0, 1 - np.abs(centre - d_nm) / h)
    diagonal = np.full(centre.size, 2 / h + h / sink_nm**2)
    diagonal[0] += 1 / (ell_front + h / 2) - 1 / h
    diagonal[-1] += 1 / (ell_back + h / 2) - 1 / h
    bands = np.full((3, centre.size), -1 / h)
    bands[1] = diagonal
    return np.interp(x, centre, solve_banded((1, 1), bands, source))


ell = 10.0
film_ell = solve_reduced(100, marker_nm, ell, ell)
half_ell = solve_reduced(1000, marker_nm, ell, np.inf)
low, high = min(marker_nm, d_nm), max(marker_nm, d_nm)
assert abs(film_ell - (low + ell) * (L_nm + ell - high) / (L_nm + 2 * ell)) < 1e-8
assert abs(half_ell - (low + ell)) < 1e-7
sink = 1000.0
film_sink = solve_reduced(100, marker_nm, sink_nm=sink)
half_sink = solve_reduced(8000, marker_nm, ell_back=np.inf, sink_nm=sink)
width = 10.0
film_wide = solve_reduced(100, np.array([10.0, marker_nm]), width=width)
film_thin = film_length(np.array([10.0, marker_nm]), d_nm, L_nm)
wide_change = 100 * (film_wide / film_thin - 1)

# ---------- boron marker: hopping with a rate set at the site being left ----------
boron_scale = D_boron * dose / (D_int * C_eq) / NM     # nm; times reduced S gives P


def marker_moments(P):
    n = P.size
    A = np.zeros((n, n))
    for i in range(n):
        for j in (i - 1, i + 1):
            if 0 <= j < n:
                A[j, i] += P[i]
                A[i, i] -= P[i]
    start = np.zeros(n)
    start[round(marker_nm)] = 1.0
    final = expm(A) @ start
    x = np.arange(n)
    mean = final @ x
    return mean, final @ (x - mean)**2


P_film = boron_scale * film_length(marker_nm, d_nm, L_nm)
P_half = boron_scale * half_length(marker_nm, d_nm)
mean_film, var_film = marker_moments(boron_scale * film_length(np.arange(101.), d_nm, L_nm))
mean_half, var_half = marker_moments(boron_scale * half_length(np.arange(251.), d_nm))
assert abs(var_film / (2 * P_film) - 1) < 0.03   # few atoms meet kink or faces
assert abs(var_half / (2 * P_half) - 1) < 0.03

# ---------- printed numbers ----------
to_S = dose * NM / D_int                               # s/cm^3 per nm
S_film = to_S * film_length(marker_nm, d_nm, L_nm)
S_half = to_S * half_length(marker_nm, d_nm)
print(f"film thickness L = {L_nm:.0f} nm; sheet depth d = {d_nm:.0f} nm")
print(f"dose Q = {dose:.1e} cm^-2")
print(f"interstitial diffusivity D = {D_int:.1e} cm^2/s")
print(f"equilibrium concentration C_I* = {C_eq:.1e} cm^-3")
print(f"equilibrium boron diffusivity = {D_boron:.1e} cm^2/s")
print("S in s/cm^3 (wafer, film) and ratio film/wafer:")
for x in (10.0, 30.0, 60.0, 90.0):
    a, b = half_length(x, d_nm), film_length(x, d_nm, L_nm)
    print(f"  x = {x:.0f} nm: {to_S*a:.3e}, {to_S*b:.3e}, {b/a:.3f}")
print(f"ratio of film-averaged S = {average_ratio:.4f}")
print(f"largest quadrature error, film = {err_film:.1e} QL/D")
print(f"largest quadrature error, wafer = {err_half:.1e} QL/D")
print(f"fraction leaving at buried interface = {back_fraction:.4f}")
print(f"fraction leaving at front of wafer = {half_front_fraction:.4f}")
print(f"marker depth = {marker_nm:.0f} nm")
print(f"S/C_I* at marker, wafer = {S_half/C_eq:.3e} s")
print(f"S/C_I* at marker, film = {S_film/C_eq:.3e} s")
print(f"P at marker, wafer = {P_half:.1f} nm^2")
print(f"P at marker, film = {P_film:.1f} nm^2")
print(f"marker spread sqrt(2P), wafer = {np.sqrt(2*P_half):.2f} nm")
print(f"marker spread sqrt(2P), film = {np.sqrt(2*P_film):.2f} nm")
print(f"marker spread ratio = {np.sqrt(P_film/P_half):.3f}")
print(f"hopping spread, wafer = {np.sqrt(var_half):.2f} nm")
print(f"hopping spread, film = {np.sqrt(var_film):.2f} nm")
print(f"film decay time = {(L_nm*NM)**2/(np.pi**2*D_int)*1e3:.3f} ms")
print(f"wafer S missing after 1 s at marker = {100*missing_num/half_length(x_m,d):.2f} %")
print(f"sudden release: mean C/C_I* in film = {dose/(L_nm*NM)/C_eq:.1e}")
print(f"release time constant = {release_s:.0f} s; anneal = {anneal_s:.0f} s")
print(f"slow release: initial C/C_I*, wafer = {S_half/release_s/C_eq:.0f}")
print(f"slow release: initial C/C_I*, film = {S_film/release_s/C_eq:.0f}")
print(f"dose unreleased after anneal = {100*np.exp(-anneal_s/release_s):.2f} %")
normal = D_boron * anneal_s / NM**2
print(f"equilibrium boron D*t = {normal:.2f} nm^2")
print(f"  relative to P: wafer {100*normal/P_half:.1f} %, film {100*normal/P_film:.1f} %")
print(f"trial recombination length, all sinks = {ell:.0f} nm")
print(f"  S change at marker, wafer = {100*(half_ell/half_length(marker_nm,d_nm)-1):.1f} %")
print(f"  S change at marker, film = {100*(film_ell/film_thin[1]-1):.1f} %")
print(f"  ratio film/wafer = {film_ell/half_ell:.3f}")
print(f"trial bulk trapping length = {sink:.0f} nm")
print(f"  S change at marker, wafer = {100*(half_sink/half_length(marker_nm,d_nm)-1):.1f} %")
print(f"  S change at marker, film = {100*(film_sink/film_thin[1]-1):.2f} %")
print(f"  ratio film/wafer = {film_sink/half_sink:.3f}")
print(f"trial source width (std. deviation) = {width:.0f} nm")
print(f"  film S change at 10 nm = {wide_change[0]:.2f} %")
print(f"  film S change at marker = {wide_change[1]:.2f} %")
wafer_um = 700.0
print(f"trial wafer thickness = {wafer_um:.0f} um, absorbing back face")
print(f"  S reduction at marker = {100*marker_nm/(wafer_um*1e3):.4f} %")
print("all tests passed")
```

Running it gives:

```
film thickness L = 100 nm; sheet depth d = 30 nm
dose Q = 1.0e+13 cm^-2
interstitial diffusivity D = 1.0e-07 cm^2/s
equilibrium concentration C_I* = 1.0e+10 cm^-3
equilibrium boron diffusivity = 4.0e-17 cm^2/s
S in s/cm^3 (wafer, film) and ratio film/wafer:
  x = 10 nm: 1.000e+14, 7.000e+13, 0.700
  x = 30 nm: 3.000e+14, 2.100e+14, 0.700
  x = 60 nm: 3.000e+14, 1.200e+14, 0.400
  x = 90 nm: 3.000e+14, 3.000e+13, 0.100
ratio of film-averaged S = 0.4118
largest quadrature error, film = 5.6e-08 QL/D
largest quadrature error, wafer = 6.1e-08 QL/D
fraction leaving at buried interface = 0.3000
fraction leaving at front of wafer = 1.0000
marker depth = 60 nm
S/C_I* at marker, wafer = 3.000e+04 s
S/C_I* at marker, film = 1.200e+04 s
P at marker, wafer = 120.0 nm^2
P at marker, film = 48.0 nm^2
marker spread sqrt(2P), wafer = 15.49 nm
marker spread sqrt(2P), film = 9.80 nm
marker spread ratio = 0.632
hopping spread, wafer = 15.48 nm
hopping spread, film = 9.80 nm
film decay time = 0.101 ms
wafer S missing after 1 s at marker = 1.07 %
sudden release: mean C/C_I* in film = 1.0e+08
release time constant = 100 s; anneal = 600 s
slow release: initial C/C_I*, wafer = 300
slow release: initial C/C_I*, film = 120
dose unreleased after anneal = 0.25 %
equilibrium boron D*t = 2.40 nm^2
  relative to P: wafer 2.0 %, film 5.0 %
trial recombination length, all sinks = 10 nm
  S change at marker, wafer = 33.3 %
  S change at marker, film = 38.9 %
  ratio film/wafer = 0.417
trial bulk trapping length = 1000 nm
  S change at marker, wafer = -5.8 %
  S change at marker, film = -0.12 %
  ratio film/wafer = 0.424
trial source width (std. deviation) = 10 nm
  film S change at 10 nm = -1.03 %
  film S change at marker = 0.12 %
trial wafer thickness = 700 um, absorbing back face
  S reduction at marker = 0.0086 %
all tests passed
```
